\section*{Period boundaries and current in quantum-cascade rate equations}

\section{The result and the setting}

A rate-equation calculation for a quantum-cascade structure needs a decision about where one period ends and the next begins. It also needs one balance equation to be replaced by charge conservation. Neither choice affects the steady current, provided that the same physical rates are used throughout. If $W_{ij}^{(m)}$ is the rate at which an electron in subband $i$ hops to subband $j$, $m$ periods downstream, the populations and current density follow from
\begin{align}
\sum_{i,m}W_{ij}^{(m)}n_i&=n_j\sum_{i,m}W_{ji}^{(m)}
\quad\text{for all } j \text{ but one},\label{bal}\\
\sum_i n_i&=n_s,\qquad
J=e\sum_{i,j,m}m\,W_{ij}^{(m)}n_i .\label{main}
\end{align}
Here $n_i$ is the electron density per area in subband $i$ of one period, $n_s$ is the donor density per area and period, and $e>0$. Negative $m$ means an upstream hop. $J$ is positive when electrons move downstream, so conventional current points the other way.

The statement assumes that rates and populations repeat from period to period, that hops have finite range, and that the network of hops has a single closed class, as defined below. The current is independent of the boundary in the steady state; during a transient it is not.

\section{Why one balance equation can be replaced}

Add the rates over all period changes, and define the total rate out of a subband into other subbands:
\begin{equation}
R_{ij}=\sum_m W_{ij}^{(m)},\qquad \Gamma_i=\sum_{j\ne i}R_{ij}.
\end{equation}
Because every period has the same populations, arrivals from neighbouring periods can be written with the same $n_i$:
\begin{equation}
\dot n_j=\sum_{i\ne j}R_{ij}n_i-\Gamma_jn_j\equiv\sum_iA_{ji}n_i .
\label{rate}
\end{equation}
Hops from a subband to its own copy in another period leave $n_i$ unchanged and drop out of $A$. They still carry charge and must stay in the current sum.

Summing Eq.~\eqref{rate} over $j$ gives
\begin{equation}
\sum_j\dot n_j=\sum_i n_i\sum_{j\ne i}R_{ij}-\sum_j\Gamma_jn_j=0 .
\end{equation}
The $N$ balance equations are therefore dependent, and any one follows from the other $N-1$. It remains to show that there is no second dependence.

A closed class is a set of subbands that can all reach one another and from which no hop leads out. Suppose that there is just one. A dependence among the balance equations is a set of weights $y_j$ with $\sum_jy_jA_{ji}=0$, or
\begin{equation}
\sum_{j\ne i}R_{ij}(y_j-y_i)=0\quad\text{for every }i .
\end{equation}
At a subband where $y$ is largest, no term is positive, so every term vanishes and each target of a hop has the same largest value. Following hops carries this value into the closed class. The same argument carries the smallest value there. Within the class all values agree, since each member can be reached from any other. The largest and smallest values thus coincide, and $y$ is constant. There is one dependence, and $A$ has rank $N-1$.

The steady solution has one sign. If $Ax=0$, taking absolute values in the balance equations gives
\begin{equation}
\Gamma_j|x_j|\le\sum_{i\ne j}R_{ij}|x_i| .
\end{equation}
Summed over $j$, both sides equal $\sum_i\Gamma_i|x_i|$, so each inequality is an equality and $|x|$ also solves $Ax=0$. Since the solution is unique up to a factor, $x$ is proportional to $|x|$. It can be chosen non-negative, and its sum is then nonzero.

Now replace any row of $A$ by ones. If the new matrix annihilates $x$, the retained balances imply the omitted one, so $x$ is a multiple of the steady solution. The new row says that its total charge is zero, so the multiple is zero. The matrix is invertible, and the solution does not depend on which row was replaced.

With two closed classes, each supports its own steady population. A combination of the two with zero total charge is annihilated by the replaced matrix, which is singular. Such a failure calls for inspection of missing couplings: total charge alone cannot decide how electrons divide between disconnected groups.

For numerical work, population fractions $n_i/n_s$ and rates in ps$^{-1}$ keep the charge row and the balance rows comparable in size.

\section{Why the current carries the weight $m$}

Put the boundary between periods 0 and 1. A downstream hop from period $p$ to $p+m$, with $m>0$, crosses it when $p\le0$ and $p+m\ge1$. The allowed starting periods are $p=1-m,\ldots,0$, which are $m$ in number. For $m<0$ the crossing requires $p\ge1$ and $p+m\le0$, which gives $|m|$ starting periods and a negative contribution. Adding all hops gives the current in Eq.~\eqref{main}.

A two-period hop therefore counts twice. One electron does not cross the same boundary twice; equivalent hops starting in two different periods both cross it.

\section{What moving the boundary does}

Let subband $i$, formerly assigned to period $p$, be assigned to period $p+s_i$. The hop itself is unchanged, but its recorded period change becomes
\begin{equation}
m'=(p+m+s_j)-(p+s_i)=m+s_j-s_i .
\label{shift}
\end{equation}
The current counted at the new boundary differs from the old one by
\begin{align}
J'-J&=e\sum_{i,j,m}(s_j-s_i)W_{ij}^{(m)}n_i\nonumber\\
&=e\sum_js_j\left[\sum_iR_{ij}n_i-n_j\sum_iR_{ji}\right]
=e\sum_js_j\dot n_j .
\label{difference}
\end{align}
In the second line the summation labels were exchanged in the negative term; the hops with $i=j$ cancel. In the steady state every $\dot n_j$ is zero, so $J'=J$.

If the boundary moves downstream past the first $k$ subbands, these join the preceding period and have $s_i=-1$. Equation~\eqref{difference} becomes
\begin{equation}
J_k=J_0-e\frac{d}{dt}\sum_{i=1}^k n_i .
\label{continuity}
\end{equation}
This is charge continuity: what enters at the first boundary and does not leave at the second accumulates between them.

The algebra in Eq.~\eqref{difference} does not require integer $s_i$. With subband centroids $z_i$, period length $L$ and $s_i=z_i/L$, the steady current is also
\begin{equation}
J=\frac{e}{L}\sum_{i,j,m}(z_j-z_i+mL)W_{ij}^{(m)}n_i .
\end{equation}
A state that extends across a boundary thus poses no difficulty. Either assignment is allowed if all its hops are relabelled consistently.

Two practical conditions follow. First, Eq.~\eqref{shift} can lengthen the recorded range of a hop, so the table of rates must have room for the new $m'$. Secondly, the proof concerns relabelling of one set of rates. If a new boundary also moves an artificial wall in the wavefunction calculation, the rates themselves may change, and so may $J$.

\section{Two limits and the energy balance}

In a one-way loop, each subband empties into the next at rate $1/\tau_i$, and one hop per loop enters the next period. Equal flow $r$ through each link gives $n_i=r\tau_i$. Charge conservation then gives
\begin{equation}
r=\frac{n_s}{\sum_i\tau_i},\qquad J=\frac{en_s}{\sum_i\tau_i}.
\end{equation}
The current is set by the total dwell time, not by the slowest step alone.

The opposite limit is equilibrium. Let $\Delta=eFL$ be the energy drop per period in a field of magnitude $F$, and let $E_i$ be the subband energy in period 0. For microscopic states $k$ in subband $i$ and $k'$ in subband $j$, with in-plane energies $\epsilon$, detailed balance reads
\begin{equation}
w_{kk'}e^{-(E_i+\epsilon_k)/k_BT}
=w_{k'k}e^{-(E_j-m\Delta+\epsilon_{k'})/k_BT}.
\end{equation}
Assume dilute electrons, thermal in-plane distributions and equal masses. Summing over $k,k'$ and dividing by the common in-plane partition function gives
\begin{equation}
\frac{W_{ij}^{(m)}}{W_{ji}^{(-m)}}
=\exp\left(\frac{E_i-E_j+m\Delta}{k_BT}\right).
\label{detailed}
\end{equation}
At $\Delta=0$, populations $n_i\propto e^{-E_i/k_BT}$ make each flow equal to its reverse. Their weights are $m$ and $-m$, so $J=0$.

Under bias, each hop lowers the subband-edge energy by $E_i-E_j+m\Delta$. Any part that first becomes in-plane motion is released later, since the total in-plane energy is constant in the steady state. The part containing $E_i-E_j$ sums to $-\sum_jE_j\dot n_j$, which vanishes in the steady state. The power per area and period is hence
\begin{equation}
P=\Delta\sum_{i,j,m}mW_{ij}^{(m)}n_i=\frac{J\Delta}{e}=JFL,
\end{equation}
or $JF$ per volume.

\section{A five-subband example}

The model has $L=45$ nm, $F=48$ kV/cm and $T=200$ K, so $\Delta=216$ meV and $k_BT=17.23$ meV. The sheet density is $n_s=2\times10^{11}$ cm$^{-2}$. In order along the structure, the subbands are:
\begin{center}
\begin{tabular}{lrrr}
Subband & $E$ (meV) & $z$ (nm) & $n_i/n_s$\\
$u$, upper laser & 200 & 5 & 0.2675\\
$l$, lower laser & 70 & 8 & 0.0504\\
$d$, depletion & 34 & 12 & 0.1172\\
$a$, injector top & 24 & 28 & 0.1316\\
$g$, injector ground & $-12$ & 36 & 0.4334
\end{tabular}
\end{center}
The last column is the solution. The input times for downhill hops, in ps, are:
\begin{center}
\begin{tabular}{lr@{\qquad}lr}
$u\to l$ & 2.0 & $d\to g$ & 1.0\\
$u\to d$ & 3.5 & $a\to g$ & 0.5\\
$u\to a$ & 10 & $g\to u\,(+1)$ & 1.0\\
$l\to d$ & 0.3 & $g\to l\,(+1)$ & 20\\
$l\to a$ & 1.0 & $a\to u\,(+1)$ & 5.0\\
$d\to a$ & 0.4 & $u\to l\,(+1)$ & 50
\end{tabular}
\end{center}
Uphill rates follow from Eq.~\eqref{detailed}. For injection, $g\to u\,(+1)$, the energy fall is $-12-(200-216)=4$ meV, and the reverse rate is $e^{-4/17.23}=0.793$ ps$^{-1}$.

At the original boundary, $z=0$, the flows per electron are
\begin{align}
r_+&=0.4334(1.00+0.05)+0.1316(0.20)\nonumber\\
&\quad+0.2675(0.02)=0.487\ \text{ps}^{-1},\\
r_-&\simeq0.2675(0.793+0.020)=0.217\ \text{ps}^{-1}.
\end{align}
The unrounded difference is $0.2693$ ps$^{-1}$, or one period per 3.71 ps. Multiplication by $en_s$ gives $J=8.63$ kA/cm$^2$ ($8.63\times10^7$ A/m$^2$). A simulated random walk of $4\times10^5$ hops gave $8.68\pm0.03$ kA/cm$^2$, which differs by 1.6 standard errors.

Counting crossings at five planes gives, in kA/cm$^2$:
\begin{center}
\begin{tabular}{rrrrr}
$z$ (nm) & forward & backward & net & equal $n_i$\\
0.0 & 15.60 & 6.97 & 8.63 & 2.93\\
6.5 & 8.63 & 0.00 & 8.63 & 6.25\\
10.0 & 10.47 & 1.84 & 8.63 & 27.28\\
20.0 & 15.78 & 7.15 & 8.63 & 19.75\\
32.0 & 13.20 & 4.57 & 8.63 & 18.48
\end{tabular}
\end{center}
The forward and backward flows depend on the plane; their difference does not. The last column is the net current when all five populations are set equal, which is not a steady state. Moving the boundary past $u$ then raises the current by 3.32 kA/cm$^2$. By Eq.~\eqref{continuity}, the upper subband is losing charge at that rate.

The plane at 6.5 nm has almost no backward flow, because the upward hops across it face large energy steps. It is a good place to evaluate $J$ from rounded populations, since little cancellation occurs. At $z=0$ the backward flow is 45\% of the forward flow, and independent relative errors in the two are amplified in the difference.

The plane at 6.5 nm also shows the role of the weight. The escape hop $u\to l\,(+1)$ had $m=1$, but with $s_u=-1$ and $s_l=0$ it has $m'=2$. Counting only its sign omits $0.02\times0.2675=0.00535$ ps$^{-1}$. The result is 8.46 kA/cm$^2$, 2.0\% below the correct current.

\section{Rates that depend on the populations}

Pauli blocking and space charge make the rates functions of $n$. The results above then apply at a self-consistent solution, although uniqueness is no longer guaranteed by the linear argument.

Boundary independence can serve as a convergence measure, but the order of evaluation matters. If populations have just been solved with frozen rates, those same rates give equal currents at all boundaries even when the iteration is unfinished. The rates must first be updated from the current populations. Equation~\eqref{continuity} then gives
\begin{equation}
e|\dot n_k|=|J_{k-1}-J_k|\le\max_qJ_q-\min_qJ_q ,
\end{equation}
with $J_N=J_0$. Zero spread over all $N$ boundaries means that every balance equation holds. A small spread bounds the residual imbalance, not the error in $J$.

For blocking, let $C=m^*k_BT/(\pi\hbar^2)$, with $m^*=0.067\,m_e$. A thermal two-dimensional subband has $n_i=C\ln(1+e^{x_i})$, where $x_i$ is the chemical potential above its bottom divided by $k_BT$. Its bottom occupation is
\begin{equation}
f_i=\frac{e^{x_i}}{1+e^{x_i}}=1-e^{-n_i/C}.
\end{equation}
An estimate that respects Fermi equilibrium replaces the flow $W_{ij}^{(m)}n_i$ by $W_{ij}^{(m)}Cf_i(1-f_j)$. In equilibrium $f_i/(1-f_i)=e^{x_i}$ has the Boltzmann ratio required by Eq.~\eqref{detailed}; when $n_i\ll C$ in every subband, the original flow returns. This estimate treats every electron as if it were at the subband bottom, where the occupation is highest, and therefore tends to overstate blocking. Its factor $Cf_i/n_i\simeq1-n_i/(2C)$ also lowers the flow into an empty subband, by about 5\% for $u$ in the example, so part of the drop it gives is not blocking of final states.

In the example, the first update produced a boundary spread of 1.12 kA/cm$^2$. At convergence it fell to rounding error, and the current was 7.60 kA/cm$^2$, 12\% below the dilute result. The size of this drop belongs to the bottom-occupation estimate; a prediction for a device needs occupations at the actual initial and final energies of each hop.

\section{How far the model can be trusted}

The parameters lie in the rough regime of GaAs/AlGaAs mid-infrared lasers: the 130 meV transition corresponds to 9.5 $\mu$m, and periods of some tens of nm, fields of tens of kV/cm and sheet densities of order $10^{11}$ cm$^{-2}$ are usual there. A current density of several kA/cm$^2$ is also of the usual order. The times are chosen inputs, however, and real devices break several assumptions. The following changes are relative to 8.63 kA/cm$^2$, made one at a time with the other inputs fixed; they need not add.
\begin{center}
\begin{tabular}{lr}
Change & $\delta J/J$\\
Pauli blocking, bottom-occupation estimate & $-12\%$\\
Self-consistent space charge & $-10\%$\\

Electrons and lattice at 300 K & $-2\%$\\
Back tunnelling raised to the forward rate, 1 ps$^{-1}$ & $-5\%$\\
Escape ten times faster & $+24\%$\\
Stimulated rate of 1 ps$^{-1}$ & $+23\%$
\end{tabular}
\end{center}

The space-charge estimate uses thin electron sheets at $z_i$, a donor sheet at 30 nm and relative permittivity 12.9. It changes the injection step from a 4.0 meV fall to a 1.3 meV rise. These numbers depend on the donor position: at 25 nm the step remains a 2.2 meV fall and $J$ drops by 6\%, while at 35 nm it becomes a 4.8 meV rise and $J$ drops by 15\%. Spreading the electron sheets into Gaussians of 2 to 6 nm standard deviation keeps the drop between 9 and 11\%. A calculation that relies on alignment within a few meV therefore needs the Poisson equation at this doping. Downhill rates were held fixed here; changes in wavefunctions and tunnelling strength were not included.

Heating electrons and lattice together to 300 K changes the Boltzmann factors. It also multiplies the phonon-assisted rates by the ratio of $1+N_{\rm LO}$, where $N_{\rm LO}$ is the thermal number of 36 meV phonons. These are all hops except $d\to a$, $g\to u$ and the escape hop. The small net change is a cancellation: the Boltzmann factors alone give $-12\%$, and the phonon factor restores most of it. Even its sign depends on the assumptions. Scaling the phonon hops by $1+2N_{\rm LO}$, which counts downhill hops that absorb a phonon with equal weight, gives $+5.5\%$. The escape rate was held fixed, whereas in real devices escape is thermally activated; activation energies of 50 and 100 meV would turn the row into $+2\%$ and $+12\%$. The row also says nothing about whether laser gain survives at 300 K. Electrons hotter than the lattice need separate treatment, because Eq.~\eqref{detailed} assumes one common temperature: the lattice sets the phonon number, while the electron temperature sets the in-plane distributions.

The escape row is the largest change in the table. Each escape hop carries its electron one period further than $u\to l$ does, and it also empties the upper laser subband faster. Both effects raise $J$, so a larger current is not by itself evidence of better injection. Stimulated emission also raises $J$, by opening a faster route from $u$ to $l$; the tabulated rate acts equally in both directions. The populations in the example thus describe operation without a strong laser field.

Treating tunnelling as a hop during a transient requires coherence to decay faster than the populations change. For an assumed dephasing time of 0.1 ps, the injection rate times that time is 0.10. For an isolated pair at exact resonance, the populations start to oscillate when this product exceeds $1/8$. The injection link is 4 meV off resonance, so this threshold is only a rough guide to its transients; the coupling that gives 1 ps$^{-1}$ at that detuning would give a product of 0.14 at resonance, slightly above the threshold. The steady populations of a single pair with constant dephasing still follow from a rate equation. Coherence among several subbands is outside the model.

Finally, $JF=4.1\times10^8$ W/cm$^3$. With a rough heat capacity of 1.6 J/(cm$^3$\,K), no heat flow and no light leaving, the active region warms by 0.26 K/ns, or about 26 K in 100 ns if that rate persists. A fixed temperature is then suited to short pulses or needs a thermal calculation. The periodic assumption also excludes field domains, in which different periods carry different fields; those require a chain of unequal periods.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Period 45 nm, field 48 kV/cm, drop 216.0 meV
Temperature 200 K, kT 17.23 meV
Sheet density per period 2.00e+11 cm^-2
Mass 0.067 m_e, permittivity 12.9, LO phonon 36 meV
Laser transition 130 meV, wavelength 9.54 um
upper: E 200 meV, z 5 nm, fraction 0.26754, density 5.351e+10 cm^-2
lower: E 70 meV, z 8 nm, fraction 0.05037, density 1.007e+10 cm^-2
depletion: E 34 meV, z 12 nm, fraction 0.11717, density 2.343e+10 cm^-2
inj-top: E 24 meV, z 28 nm, fraction 0.13155, density 2.631e+10 cm^-2
inj-ground: E -12 meV, z 36 nm, fraction 0.43337, density 8.667e+10 cm^-2
upper -> lower, m=+0: time 2.0 ps, forward 0.5000, reverse 2.649e-04 1/ps
upper -> depletion, m=+0: time 3.5 ps, forward 0.2857, reverse 1.875e-05 1/ps
upper -> inj-top, m=+0: time 10.0 ps, forward 0.1000, reverse 3.673e-06 1/ps
lower -> depletion, m=+0: time 0.3 ps, forward 3.3333, reverse 4.128e-01 1/ps
lower -> inj-top, m=+0: time 1.0 ps, forward 1.0000, reverse 6.932e-02 1/ps
depletion -> inj-top, m=+0: time 0.4 ps, forward 2.5000, reverse 1.399e+00 1/ps
depletion -> inj-ground, m=+0: time 1.0 ps, forward 1.0000, reverse 6.932e-02 1/ps
inj-top -> inj-ground, m=+0: time 0.5 ps, forward 2.0000, reverse 2.477e-01 1/ps
inj-ground -> upper, m=+1: time 1.0 ps, forward 1.0000, reverse 7.929e-01 1/ps
inj-ground -> lower, m=+1: time 20.0 ps, forward 0.0500, reverse 2.100e-05 1/ps
inj-top -> upper, m=+1: time 5.0 ps, forward 0.2000, reverse 1.964e-02 1/ps
upper -> lower, m=+1: time 50.0 ps, forward 0.0200, reverse 3.821e-11 1/ps
Inversion (upper - lower) 4.343e+10 cm^-2
Net rate per electron 0.26932 1/ps, cycle 3.713 ps
Current density J 8.6298 kA/cm^2
Random walk J 8.679 +- 0.030 kA/cm^2
Cut z (nm): forward, backward, net; net for equal populations (kA/cm^2)
  0.0: 15.5955, 6.9656, 8.6298; 2.9318
  6.5: 8.6304, 0.0005, 8.6298; 6.2511
  10.0: 10.4720, 1.8421, 8.6298; 27.2814
  20.0: 15.7839, 7.1540, 8.6298; 19.7512
  32.0: 13.2001, 4.5702, 8.6298; 18.4787
Sign-only count, cut 6.5 nm: 8.4584 kA/cm^2
Boundary spread with blocking, first pass 1.1197, converged 2.7e-15 kA/cm^2
Largest subband-bottom occupation 0.164
Injection energy fall 4.00 meV, with space charge -1.33 meV
J with Pauli blocking: 7.596 kA/cm^2 (-12.0 %)
J with space charge: 7.762 kA/cm^2 (-10.1 %)
J with electrons at 300 K, lattice 200 K: 7.578 kA/cm^2 (-12.2 %)
J with electrons and lattice at 300 K: 8.458 kA/cm^2 (-2.0 %)
J with equal forward/back resonant tunnelling: 8.172 kA/cm^2 (-5.3 %)
J with continuum escape 10 times faster: 10.735 kA/cm^2 (+24.4 %)
J with stimulated rate 1/ps on laser line: 10.633 kA/cm^2 (+23.2 %)
Injection rate times dephasing time (0.1 ps): 0.10
Joule power 4.142e+08 W/cm^3, heat capacity 1.6 J/(cm^3 K)
Adiabatic heating 0.259 K/ns
\end{verbatim}
